# Half-Occupation Eigenvalues and Total-Energy Differences in DFT-1/2 Edge Corrections

## The result

Let one selected Kohn–Sham level hold $f$ electrons, $0\le f\le1$, with all other occupations and the nuclei fixed. Let $E(f)$ be the self-consistent total energy of a given density functional and $\varepsilon(f)$ the eigenvalue of the level. Primes denote derivatives with respect to $f$, which is dimensionless. Formulas are in Hartree atomic units; numerical energies are in eV.

**Theorem.** Assume that the self-consistent solution varies smoothly with $f$ and that $E$ has three continuous derivatives on $[0,1]$. Then

$$E(1)-E(0)=\varepsilon(\tfrac12)+R,\qquad R=\int_0^1K(f)\,E'''(f)\,df=\frac{E'''(\xi)}{24} \tag{1}$$

for some $\xi$ in $[0,1]$, where $K=f^2/2$ for $f\le\frac12$ and $K=(1-f)^2/2$ for $f\ge\frac12$.

(a) If $E$ is quadratic in $f$, then $R=0$.

(b) If $E$ has five continuous derivatives, then for some $\eta$ in $[0,1]$

$$R=\frac{E'''(\frac12)}{24}+\frac{E^{(5)}(\eta)}{1920}. \tag{2}$$

The midpoint third derivative therefore governs the error when $|E^{(5)}|\ll80\,|E'''(\frac12)|$ over the interval. The energy needed to remove the electron is $I=E(0)-E(1)=-\varepsilon(\frac12)-R$.

The theorem relates two quantities of the same approximate functional. It does not say that either equals a measured energy.

## Lemma 1: the eigenvalue is the slope

**Lemma 1 (Janak).** $E'(f)=\varepsilon(f)$.

*Proof.* Let orbital $\varphi_i$ have occupation $n_i$, and let $n=\sum_i n_i|\varphi_i|^2$. Apart from the constant nuclear repulsion,

$$E=\sum_i n_i\langle\varphi_i|-\tfrac12\nabla^2+v_{\rm ext}|\varphi_i\rangle+U[n],$$

where $U$ is the sum of the Hartree and exchange-correlation energies. Its functional derivative is $v_H+v_{xc}$. With spin polarization, each orbital feels the potential of its own spin. Write $h=-\frac12\nabla^2+v_{\rm ext}+v_H+v_{xc}$, so that $h\varphi_i=\varepsilon_i\varphi_i$.

Suppose the selected electron is shared among several orbitals with fixed weights: $dn_i/df=w_i$, $\sum_iw_i=1$. Changing the occupations and the orbitals gives

$$E'=\sum_iw_i\langle\varphi_i|h|\varphi_i\rangle+\sum_in_i\left(\langle\varphi_i'|h|\varphi_i\rangle+\langle\varphi_i|h|\varphi_i'\rangle\right).$$

The eigenvalue equation turns the second sum into $\sum_in_i\varepsilon_i\,d\langle\varphi_i|\varphi_i\rangle/df$. This vanishes because the orbitals stay normalized. The first sum is $\sum_iw_i\varepsilon_i$, which is the common eigenvalue $\varepsilon$ when the orbitals are degenerate. $\square$

The orbitals do relax as $f$ changes, but their relaxation does not enter the first derivative. It does enter the higher ones.

## Proof of the theorem

Integrate by parts on each half of the interval. On the lower half,

$$\int_0^{1/2}\frac{f^2}{2}E'''df=\left[\frac{f^2}{2}E''-fE'+E\right]_0^{1/2}=\frac{E''(\frac12)}8-\frac{E'(\frac12)}2+E(\tfrac12)-E(0).$$

On the upper half,

$$\int_{1/2}^1\frac{(1-f)^2}{2}E'''df=\left[\frac{(1-f)^2}{2}E''+(1-f)E'+E\right]_{1/2}^1=E(1)-\frac{E''(\frac12)}8-\frac{E'(\frac12)}2-E(\tfrac12).$$

In the sum, the terms in $E''(\frac12)$ and $E(\frac12)$ cancel:

$$\int_0^1K E'''df=E(1)-E(0)-E'(\tfrac12).$$

Lemma 1 replaces $E'(\frac12)$ by $\varepsilon(\frac12)$, which gives the integral in (1). The kernel is nonnegative, and each half contributes $\int_0^{1/2}f^2/2\,df=1/48$, so its total weight is $1/24$. The mean-value theorem for integrals gives $R=E'''(\xi)/24$. If $E$ is quadratic, $E'''=0$ and $R=0$, which proves (a).

For (b), consider an occupation interval of width $\delta$ centred on $\frac12$ and define $g(t)=E(\frac12+t)-E(\frac12-t)$. This function is odd, so its even derivatives vanish at $t=0$. Its odd derivatives there are twice those of $E$. Taylor's theorem with the fifth-order remainder, evaluated at $t=\delta/2$, gives

$$E(\tfrac12+\tfrac\delta2)-E(\tfrac12-\tfrac\delta2)=\delta\,\varepsilon(\tfrac12)+\frac{\delta^3}{24}E'''(\tfrac12)+\frac{\delta^5}{1920}E^{(5)}(\eta). \tag{3}$$

The remainder contains the average of $E^{(5)}$ at two symmetric points. By continuity, this average is attained at some intermediate $\eta$. Setting $\delta=1$ gives (2). $\square$

**Remark: a case where the midpoint derivative is not enough.** Take the dimensionless model $E=f^{4/3}$, whose third derivative diverges at $f=0$. The boundary terms $f^2E''$ and $fE'$ still vanish there, so the integral formula survives. The true defect is $1-\frac43(\frac12)^{1/3}=-0.0583$, whereas $E'''(\frac12)/24=-0.0392$, about two thirds of it. The midpoint term can thus be a poor estimate of the defect when $E$ is not smooth across the whole interval.

## The self-energy shift used in DFT-1/2

For quadratic $E$, the eigenvalue is linear in $f$ and its midpoint value is its mean. The full-occupation eigenvalue instead misses the energy difference by

$$\varepsilon(1)-[E(1)-E(0)]=\frac{E''}2=\varepsilon(1)-\varepsilon(\tfrac12)\equiv S. \tag{4}$$

When $E$ is not quadratic, keep the definition $S=\varepsilon(1)-\varepsilon(\frac12)$. Expanding about the midpoint then gives $S=E''(\frac12)/2+E'''(\frac12)/8+\dots$.

DFT-1/2 represents this shift by a potential. Let $h_1$ and $h_{1/2}$ be the Kohn–Sham operators at $f=1$ and $f=\frac12$, and define $V_S=h_1-h_{1/2}$. The kinetic and nuclear terms cancel, leaving the Hartree and exchange-correlation differences.

**Lemma 2.** If the selected orbital is the lowest of its symmetry in both potentials, then

$$\langle\varphi_1|V_S|\varphi_1\rangle\le S\le\langle\varphi_{1/2}|V_S|\varphi_{1/2}\rangle. \tag{5}$$

*Proof.* Use $\varphi_{1/2}$ as a trial function for $h_1$. The variational principle gives

$$\varepsilon(1)\le\langle\varphi_{1/2}|h_{1/2}+V_S|\varphi_{1/2}\rangle=\varepsilon(\tfrac12)+\langle\varphi_{1/2}|V_S|\varphi_{1/2}\rangle.$$

Use $\varphi_1$ as a trial function for $h_{1/2}$. This gives

$$\varepsilon(\tfrac12)\le\langle\varphi_1|h_1-V_S|\varphi_1\rangle=\varepsilon(1)-\langle\varphi_1|V_S|\varphi_1\rangle.$$

Rearranging the two inequalities gives (5). $\square$

Subtracting $V_S$ from the full-occupation potential lowers the level. Far from a neutral atom, the two densities differ by half an electron and the local exchange-correlation difference has decayed, so $V_S\to1/(2r)$. The sum of such tails over an infinite crystal diverges. The potential is therefore multiplied by

$$\Theta(r)=\left[1-(r/c)^8\right]^3\quad(r<c),\qquad\Theta(r)=0\quad(r\ge c),$$

before it is placed on the crystal atoms. The cutoff $c$ is commonly chosen to make the calculated gap extremal. This trimming is an additional construction; the theorem does not supply it.

## Oxygen 2p, the level behind the HfO$_2$ valence edge

The valence edge of HfO$_2$ is mainly oxygen 2p, so the free oxygen atom supplies the relevant correction potential. The atom is treated in the local density approximation (LDA), without relativity, in a Gaussian basis. Its density is constrained to be spherical and spin-unpolarized. The 2p shell holds $3+f$ electrons, shared equally among three orbitals and two spins. Thus $f=1$ is the neutral atom and $f=0$ the positive ion.

Separate self-consistent energies give $I=16.597$ eV. The eigenvalue estimates and the defect are

$$-\varepsilon(\tfrac12)=16.443\ {\rm eV},\qquad-\varepsilon(1)=9.207\ {\rm eV},$$

$$R=-16.5967+16.4432=-0.1535\ {\rm eV}.$$

Relative to $I$ at the same level of theory, half occupation errs by 0.9%, and full occupation by 45%.

The predicted leading error needs eigenvalues alone. From $f=0.4$, $0.5$ and $0.6$,

$$E'''(\tfrac12)\simeq\frac{-14.91858+2(16.44321)-18.00457}{(0.1)^2}\ {\rm eV}=-3.67\ {\rm eV},$$

so $E'''(\frac12)/24=-0.1530$ eV. This differs from the defect obtained from total energies by 0.0005 eV. Equation (3) also predicts that the defect divided by $\delta^3$ is nearly constant. For $\delta=1$, $0.5$ and $0.2$ it is $-0.1535$, $-0.1531$ and $-0.1530$ eV, approaching the midpoint value as the interval shrinks.

The curvature is $E''(\frac12)=15.43$ eV. A pure parabola with this curvature would give $S=7.72$ eV. The cubic correction changes this to $7.715-3.672/8=7.26$ eV, while the actual shift is $7.24$ eV. A departure from quadratic behaviour that changes the energy difference by only 0.15 eV thus changes the shift by about 0.5 eV.

The bounds in (5) are 7.15 and 7.31 eV, and they enclose $S$. Evaluating the lower one from a radial construction of $V_S$ gives the same 7.15 eV. At $r=20$ bohr, $rV_S=0.500$ in atomic units, as the tail argument requires.

## Why the energy is not quite quadratic

Freeze the orbitals at their $f=\frac12$ forms. The density is then linear in $f$, and the Hartree energy, being bilinear in the density, is quadratic. Hartree–Fock energy is also quadratic, because its exchange term is bilinear in the density matrix. For these frozen orbitals, the Hartree–Fock energy difference and midpoint slope are both $-16.572$ eV and agree with each other to six decimals, an instance of part (a).

The LDA exchange-correlation energy is not quadratic even with frozen orbitals. For its exchange part, $-C\int n^{4/3}d^3r$ with $C>0$, let $p(\mathbf r)$ be the density added per unit $f$. Differentiating three times gives

$$E_x'''=-C\left(\frac43\right)\left(\frac13\right)\left(-\frac23\right)\int n^{-5/3}p^3\,d^3r>0.$$

The frozen-orbital defect, which also includes correlation, is $+0.005$ eV. The remaining $-0.158$ eV appears when the orbitals are allowed to relax. Relaxation therefore dominates $R$ in this atom.

The negative $E'''$ means that the curvature grows as the shell is emptied. The mean slope of $\varepsilon$ is $13.98$ eV between $f=0.75$ and $1$, and $16.75$ eV between $f=0$ and $0.25$. The frozen-orbital contribution has the opposite sign, so this growth comes from relaxation. The calculation does not separate the relaxation into further parts.

## The delocalized limit

The theorem remains true for an extended crystal state, but it then need not produce a gap correction. Consider a hole spread evenly over $M$ equal, widely separated atoms, each losing $1/M$ of an electron. Neglecting interactions between the atoms, a semilocal functional assigns the cost

$$I_M=M\left[E(1-\tfrac1M)-E(1)\right].$$

Expand the energy about full occupation:

$$E(1-\tfrac1M)=E(1)-\frac{\varepsilon(1)}M+\frac{E''(1)}{2M^2}+O(M^{-3}).$$

Multiplication by $M$ after subtracting $E(1)$ gives

$$I_M=-\varepsilon(1)+\frac{E''(1)}{2M}+O(M^{-2}). \tag{6}$$

The excess over $-\varepsilon(1)$ tends to zero. For oxygen it is 7.39, 3.54 and 1.73 eV for $M=1$, 2 and 4. The corresponding costs are 16.60, 12.74 and 10.93 eV.

This dependence on $M$ is an error of the functional. In the exact theory, states with one whole hole on any one of the distant atoms have equal energy and no coupling, so a superposition of them has that same energy. DFT-1/2 avoids the vanishing correction by assigning the hole a localized, atom-like self-energy. That is a physical assumption about the crystal, separate from (1).

## Meaning for a gate stack

Let $S_{\rm ox}$ and $S_{\rm Si}$ be the downward shifts of the oxide and silicon valence edges. If the electrostatic line-up across the interface is held fixed, the hole barrier changes from $\Phi_h$ to

$$\Phi_h^{\rm corr}=\Phi_h+S_{\rm ox}-S_{\rm Si}.$$

Both shifts are needed, so an oxygen calculation alone does not predict the offset.

The trimmed potential, averaged over the unchanged neutral-atom 2p orbital, gives 5.89, 6.39 and 6.70 eV for $c=0.11$, 0.13 and 0.15 nm. The fractions of 2p density outside these radii are about 12.5%, 7% and 4%. Over this chosen range the cutoff moves this first-order atomic estimate by 0.8 eV, about five times $|R|$. The estimate ignores the response of the density: if the trimmed potential is subtracted and the neutral atom is solved again self-consistently, the 2p level drops by only about 3.0, 3.8 and 4.5 eV, a spread of about 1.5 eV.

For comparison with the real oxide, the HfO$_2$ gap is roughly 6 eV and semilocal functionals give roughly 4 eV. The atomic shift of 6.4 eV at $c=0.13$ nm is far larger than the missing 2 eV and must not be read as a gap correction. In a crystal, the conduction states also feel the trimmed potentials, the charge density responds, and the valence states are not pure free-atom orbitals. The sizes of these effects require a crystal calculation. The localization assumption is the most consequential one examined here: sharing the hole among four distant atoms reduces the excess from 7.39 to 1.73 eV. Real stacks also have interface dipoles and often a thin SiO$_2$ layer. These alter the electrostatic line-up, and hence $\Phi_h$ itself, and can move offsets by roughly tenths of an eV. A calculation of $\Phi_h$ must therefore include them. The formula above further assumes that the self-energy correction leaves the line-up unchanged.

The atomic reference matters too. Allowing spin polarization, while keeping the density spherical, lowers the ionization energy to 13.90 eV, a change of 2.70 eV. The half-occupation estimate is then 13.79 eV and $R=-0.107$ eV, again matched by $E'''(\frac12)/24=-0.107$ eV. Replacing LDA by PBE in the unpolarized atom changes the ionization energy by 0.16 eV but leaves $R$ at $-0.154$ eV. A basis with more closely spaced exponents, but nearly the same largest p exponent, changes the LDA ionization energy by about $10^{-5}$ eV. This tests the spacing of the exponents, not the effect of adding tighter p functions, so it is not a bound on the full basis error. At the basis limit (a numerical radial solution), $I$ and $-\varepsilon(\frac12)$ are about 0.0006 eV larger and $-\varepsilon(1)$ about 0.0003 eV larger, so the third decimal of these values is uncertain by one unit; $R$ changes by only about $10^{-5}$ eV.

The midpoint error is thus small beside the choice of spin state, the cutoff and the degree of localization. It is not small on a device scale: 0.15 eV is about six times the thermal energy of 0.0259 eV at 300 K. Whether an error of this size survives in a band offset depends on how far the corresponding errors of the two materials cancel. The remaining values are in the numerical output.

## Computed results

```
Oxygen atom, spherical unpolarized LDA, 2p shell with 3+f electrons
f=0.00: E(f)-E(1) = 16.59671 eV, eps = -24.60207 eV
f=0.25: E(f)-E(1) = 10.97417 eV, eps = -20.41371 eV
f=0.40: E(f)-E(1) = 8.09380 eV, eps = -18.00457 eV
f=0.50: E(f)-E(1) = 6.37171 eV, eps = -16.44321 eV
f=0.60: E(f)-E(1) = 4.80393 eV, eps = -14.91858 eV
f=0.75: E(f)-E(1) = 2.73343 eV, eps = -12.70251 eV
f=1.00: E(f)-E(1) = 0.00000 eV, eps = -9.20747 eV
Ionization energy E(0)-E(1): 16.5967 eV
Half-occupation estimate -eps(1/2): 16.4432 eV
Full-occupation estimate -eps(1): 9.2075 eV
Defect R = E(1)-E(0)-eps(1/2): -0.15350 eV
Second derivative E''(1/2): 15.4300 eV
Third derivative E'''(1/2): -3.6724 eV
Leading error E'''(1/2)/24: -0.15302 eV
Defect/width^3 for width 1.0: -0.15350 eV
Defect/width^3 for width 0.5: -0.15311 eV
Defect/width^3 for width 0.2: -0.15302 eV
Slope of E between f=0.4 and 0.6: -16.44933 eV
Part of R from xc at frozen orbitals: 0.00475 eV
Part of R from orbital relaxation: -0.15825 eV
Frozen Hartree-Fock energy difference: -16.571731 eV
Frozen Hartree-Fock midpoint slope: -16.571731 eV
Shift eps(1)-eps(1/2): 7.2357 eV
Quadratic estimate of shift E''(1/2)/2: 7.7150 eV
Lower bound <V_S>, f=1 orbital: 7.1496 eV
Upper bound <V_S>, f=1/2 orbital: 7.3098 eV
Radial-grid <V_S>, f=1 orbital: 7.1496 eV
r*V_S at r=20 bohr: 0.5000 (atomic units)
Cutoff 0.11 nm: trimmed <V_S> = 5.890 eV, 2p weight outside = 0.125
Cutoff 0.13 nm: trimmed <V_S> = 6.392 eV, 2p weight outside = 0.070
Cutoff 0.15 nm: trimmed <V_S> = 6.695 eV, 2p weight outside = 0.039
Hole on 1 distant atoms: cost = 16.5967 eV, excess over -eps(1) = 7.3892 eV
Hole on 2 distant atoms: cost = 12.7434 eV, excess over -eps(1) = 3.5359 eV
Hole on 4 distant atoms: cost = 10.9337 eV, excess over -eps(1) = 1.7262 eV
Spin-polarized ionization energy: 13.8962 eV
Spin-polarized -eps(1/2): 13.7891 eV
Spin-polarized defect R: -0.10706 eV
Spin-polarized E'''(1/2)/24: -0.10700 eV
PBE unpolarized ionization energy: 16.4383 eV
PBE unpolarized defect R: -0.15374 eV
Ionization energy change, denser basis: -0.000009 eV
Thermal energy kT at 300 K: 0.0259 eV
f^(4/3) model: true defect: -0.05827 (dimensionless)
f^(4/3) model: kernel integral: -0.05827 (dimensionless)
f^(4/3) model: E'''(1/2)/24: -0.03920 (dimensionless)
```
